# Nonadiabatic Born charges in a metal and their Drude-weight sum

## What a zero sum would spoil

In an insulator the Born charges of one cell add to zero at low frequency. Suppose the same condition is imposed on a metal, by subtracting the average from each computed charge. For the two-atom metal worked out below, the charges are \(Z_A=1.038\) and \(Z_B=0.969\). After the subtraction they are \(+0.034\) and \(-0.034\).

The damage shows in a zone-centre optical phonon. Nuclei are heavy compared with electrons, so the mode keeps their centre of mass at rest. If \(s=u_A-u_B\) is the relative displacement, then

\[
u_A=\frac{M_B}{M_A+M_B}s,\qquad u_B=-\frac{M_A}{M_A+M_B}s .
\]

The charge that multiplies \(\dot s\) in the cell current is therefore

\[
Z_{\rm mode}=\frac{M_BZ_A-M_AZ_B}{M_A+M_B}
=Z_A-\frac{M_A}{M_A+M_B}(Z_A+Z_B).
\]

Take \(M_B=3M_A\). The computed charges give \(1.038-2.007/4=0.536\), whereas the subtracted ones give \(0.034\). The infrared strength of the mode goes as the square of this charge, so it would come out too small by a factor of about 250. The subtraction lowers the mode charge by \((Z_A+Z_B)(M_B-M_A)/[2(M_A+M_B)]\), here \(2.007/4=0.502\). The factor itself is special to this model, where the assigned core charges make \(Z_A\) and \(Z_B\) nearly equal. With the same potentials and core charges of 1.5 each, the mode charge would be 0.036 against a subtracted \(-0.466\), and the strength would come out too large instead. For equal masses the subtraction would do no harm. What is needed is the correct value of the sum.

Hartree atomic units are used until the semiconductor example. The electron has charge \(-1\) and mass 1, and oscillating quantities carry \(e^{-i\omega t}\).

## 1. Free electrons

Let a uniform positive background carry charge \(N\) per cell of volume \(\Omega\), and let it move with velocity \(\dot u\). Without friction, free electrons do not notice the motion and stay at rest. The cell current is

\[
\Omega J=N\dot u ,
\]

so the charge per unit velocity is \(N\), not zero.

Now let collisions relax the mean electron velocity \(v\) toward that of the lattice in a time \(\tau\):

\[
\dot v=-\frac{v-\dot u}{\tau}
\quad\Rightarrow\quad
-i\omega\tau v=-v+\dot u
\quad\Rightarrow\quad
v=\frac{\dot u}{1-i\omega\tau}.
\]

The background contributes \(N\dot u\) and the electrons \(-Nv\):

\[
\Omega J=N\left(1-\frac{1}{1-i\omega\tau}\right)\dot u
=N\,\frac{-i\omega\tau}{1-i\omega\tau}\,\dot u .
\tag{1}
\]

For \(\omega\tau\gg1\) the factor tends to 1. For \(\omega\tau\ll1\) it vanishes, because the electrons are dragged along with the lattice. The full value \(N\) thus needs motion that is fast compared with relaxation; at \(\omega\tau=1\) the factor is \((1-i)/2\).

The same electrons in a field \(E\), with the lattice at rest, obey \(\dot v=-E-v/\tau\). Hence \(v=-E\tau/(1-i\omega\tau)\), and with density \(n=N/\Omega\) the conductivity is

\[
\sigma=\frac{-nv}{E}=\frac{n\tau}{1-i\omega\tau}.
\]

Multiplication by \(-i\omega\Omega\) reproduces the coefficient in (1). In this simple case the sum of charges equals \(-i\omega\Omega\sigma(\omega)\). The question is whether a lattice potential and interactions change that relation.

## 2. Charges of separate sublattices

Let sublattice \(\kappa\), with nuclear or core charge \(Q_\kappa\), be displaced by \(u_\kappa(t)\). Neutrality requires \(\sum_\kappa Q_\kappa=N\). The Born charge is defined by

\[
\Omega J_\alpha=\sum_{\kappa\beta}Z_{\kappa,\alpha\beta}(\omega)\,\dot u_{\kappa\beta}
\]

at zero macroscopic electric field. The wavevector \(q\) goes to zero first, at fixed \(\omega\). In a metal this order matters: an electron travels about \(v_F/\omega\) during the motion, and this distance must be short compared with \(1/q\), so \(v_Fq\ll\omega\).

The electron–ion potential \(V\) is assumed local, so that an electron's velocity is its momentum. Let \(P\) be the total electron momentum. It vanishes on average in the initial state. For a perturbation \(B\lambda e^{-i\omega t}\), write \(R[A,B]\lambda\) for the change of \(\langle A\rangle\) per cell. This response includes all fields induced inside the cell.

A displacement adds \(W_{\kappa\beta}u_{\kappa\beta}\) to the Hamiltonian, with \(W_{\kappa\beta}=\partial V/\partial u_{\kappa\beta}\). The electrons contribute \(-R[P_\alpha,W_{\kappa\beta}]u_{\kappa\beta}\) to the current. Since \(u=\dot u/(-i\omega)\),

\[
Z_{\kappa,\alpha\beta}(\omega)=Q_\kappa\delta_{\alpha\beta}
+\frac{1}{i\omega}R[P_\alpha,W_{\kappa\beta}].
\tag{2}
\]

The response is linear, so adding these charges over \(\kappa\) gives the current when all sublattices move together. That motion can be treated without knowing the separate charges.

## 3. A rigidly moving lattice

For a common displacement \(u(t)\),

\[
H(t)=\sum_i\left[\tfrac12p_i^2+V(r_i-u)\right]+H_{ee},
\]

where the interaction \(H_{ee}\) depends on relative positions. Write the state as \(|\psi\rangle=e^{-iu\cdot P}|\phi\rangle\). Because

\[
e^{iu\cdot P}f(r_i)e^{-iu\cdot P}=f(r_i+u),
\]

the potential becomes \(V(r_i)\), while the kinetic energy and \(H_{ee}\) keep their form. The time derivative of the state is

\[
i\partial_t|\psi\rangle=e^{-iu\cdot P}\left(\dot u\cdot P+i\partial_t\right)|\phi\rangle .
\]

Setting this equal to \(H|\psi\rangle\) and multiplying by \(e^{iu\cdot P}\) gives

\[
i\partial_t|\phi\rangle=(H_0-\dot u\cdot P)|\phi\rangle,
\tag{3}
\]

with \(H_0\) the Hamiltonian of the lattice at rest. The displacement has disappeared and the velocity remains. The perturbation is \(P\) with amplitude \(-\dot u\). As \(P\) commutes with the translation, its expectation value is the same in \(\psi\) and \(\phi\), so per cell \(\langle P_\alpha\rangle=-R[P_\alpha,P_\beta]\dot u_\beta\). The cell current is \(N\dot u_\alpha-\langle P_\alpha\rangle\), hence

\[
\sum_\kappa Z_{\kappa,\alpha\beta}(\omega)=N\delta_{\alpha\beta}+R[P_\alpha,P_\beta].
\tag{4}
\]

For free electrons \(P\) is conserved, \(R[P,P]=0\), and the sum is \(N\), as in Section 1.

Now find the conductivity of the electrons, with the nuclei held fixed. A uniform vector potential changes \(p_i^2/2\) into \((p_i+A)^2/2\). To first order the perturbation is \(P\cdot A\), and the total velocity per cell is \(\langle P\rangle+NA\). Therefore

\[
\Omega J_\alpha=-(N\delta_{\alpha\beta}+R[P_\alpha,P_\beta])A_\beta .
\]

With \(E=-\partial_tA=i\omega A\), one has \(A=E/(i\omega)\), and so

\[
\Omega\sigma_{\alpha\beta}=\frac{i}{\omega}
\left(N\delta_{\alpha\beta}+R[P_\alpha,P_\beta]\right).
\]

Comparison with (4) yields, at finite frequency,

\[
\boxed{\sum_\kappa Z_{\kappa,\alpha\beta}(\omega)=-i\omega\Omega\,\sigma_{\alpha\beta}(\omega)}
\tag{5}
\]

The physical content can be read from (3): \(-\dot u\) acts as a vector potential, hence as a field \(E=\ddot u\). This is the inertial force on an electron in the accelerated frame. The conductivity measures how far the electrons fail to follow the lattice.

### The same result from forces

Equation (2) must lead to the same sum. A rigid displacement gives \(W=\sum_\kappa W_\kappa=-\sum_i\nabla V(r_i)\), which is the total force \(\dot P\), since the forces between electrons cancel. Let \(C(t)=\langle[P_\alpha(t),P_\beta(0)]\rangle\) per cell. Then

\[
R[P_\alpha,P_\beta]=-i\int_0^\infty e^{i\omega t}C(t)\,dt .
\]

In a stationary state \(\langle[P_\alpha(t),\dot P_\beta(0)]\rangle=-\dot C(t)\). Integration by parts, with \(\omega\) carrying a small positive imaginary part, gives

\[
R[P_\alpha,W_\beta]=i\int_0^\infty e^{i\omega t}\dot C\,dt
=-iC(0)+\omega\int_0^\infty e^{i\omega t}C\,dt .
\]

Components of \(P\) commute, so \(C(0)=0\), and the last integral is \(iR[P,P]\). Thus \(R[P,W]=i\omega R[P,P]\), and the sum of (2) is again (4).

In a mean-field calculation the cancellation of electron–electron forces takes place through the induced potential. If that potential is held fixed while the ions move, the electrons feel a false force from the potential left behind and the argument fails. A repulsive mean field that is frozen is highest where the density was, so it pushes the electrons along the motion instead of holding them back.

The proof also needs a local \(V\). With a nonlocal pseudopotential the velocity is no longer \(p\), and \(A\) enters the potential as well, so (5) does not follow from these steps.

## 4. The low-frequency limit

In a dissipationless metal

\[
\sigma_{\alpha\beta}(\omega)=\frac{D_{\alpha\beta}}{\pi}\frac{i}{\omega+i0}
+\sigma^{\rm reg}_{\alpha\beta}(\omega).
\]

The real part of \(i/(\omega+i0)\) is \(\pi\delta(\omega)\), so \(D\) is the weight of the delta function in \(\mathrm{Re}\,\sigma\). If \(\omega\sigma^{\rm reg}\to0\), then (5) gives \(-i\omega\cdot i/\omega=1\) times \(\Omega D/\pi\):

\[
\boxed{\sum_\kappa Z_{\kappa,\alpha\beta}=\frac{\Omega D_{\alpha\beta}}{\pi}}
\tag{6}
\]

Free electrons have \(D=\pi n\) and return \(N\).

**Bands.** Consider a mean field that depends on the density alone, in a crystal with time-reversal symmetry. A slowly applied \(A\) turns each occupied state at \(k\) into the one at \(k+A\), with its occupation \(f\) frozen. Time reversal maps \(A\) to \(-A\) and leaves the density unchanged. The density therefore has no term linear in \(A\), and to this order the mean field stays fixed. The velocity \(\partial\varepsilon/\partial k\) changes by \(A\,\partial^2\varepsilon/\partial k^2\), and

\[
\frac{D_{\alpha\beta}}{\pi}=2\sum_b\int\frac{d^3k}{(2\pi)^3}
f_{bk}\frac{\partial^2\varepsilon_{bk}}{\partial k_\alpha\partial k_\beta}
=2\sum_b\int\frac{d^3k}{(2\pi)^3}
\left(-\frac{\partial f}{\partial\varepsilon}\right)v_\alpha v_\beta .
\tag{7}
\]

The second form follows by parts, the zone-boundary terms cancelling by periodicity. Filled bands drop out.

**Insulator.** Here \(D=0\). If \(\alpha_c\) is the electronic polarizability of the cell, with the nuclei held fixed, a field creates the dipole \(\alpha_cE\) and the current \(\Omega J=-i\omega\alpha_cE\). Equation (5) becomes

\[
\sum_\kappa Z_\kappa=(-i\omega)(-i\omega\alpha_c)=-\omega^2\alpha_c .
\tag{8}
\]

The zero sum of an insulator is thus a low-frequency limit too.

## 5. A metal with two unlike atoms

Take a one-dimensional crystal with \(a=8\) bohr. Atoms A and B sit at 0 and 3.2 bohr. Each attracts electrons through a Gaussian well of integrated strength 2 or 1 hartree·bohr and width 0.7 or 0.9 bohr. The electrons repel through the mean field \(U[n(x)-\bar n]\), with \(U=1\) hartree·bohr. There are \(N=3\) electrons per cell, and the core charges are \(Q_A=2\), \(Q_B=1\). The states were found self-consistently in plane waves, and (2) was evaluated as a sum over states with the induced mean field included.

The first band is full. The second is half full, occupied for \(|k|>\pi/2a\). By periodicity its occupied part is one interval, from \(\pi/2a\) to \(3\pi/2a\), with slope \(-v_F\) at the lower end and \(+v_F\) at the upper. The one-dimensional form of (7) gives

\[
\sum_\kappa Z_\kappa=2a\int\frac{dk}{2\pi}f\varepsilon''
=\frac a\pi\left[v_F-(-v_F)\right]=\frac{2av_F}{\pi}.
\]

The slope of the computed band is \(v_F=0.39406\), so

\[
\frac{2(8)(0.39406)}{\pi}=2.0069 .
\]

The separate charges, from (2) at \(\omega=10^{-4}\) hartree, are

\[
Z_A+Z_B=1.0376+0.9694=2.0069
\]

after rounding of the unrounded sum. The total lies below the free-electron value of 3 because the lattice potential reduces the Fermi velocity. Its closeness to 2 is not a count of electrons, since nothing in \(2av_F/\pi\) restricts it to integers. With the induced mean field omitted, the sum falls to 1.059, about half the correct value: the frozen repulsion pushes the electrons forward, and the number carried along rises from \(3-2.007=0.993\) to \(3-1.059=1.941\).

At \(\omega=0.05\) hartree the charges add to 1.9925, and \(-i\omega a\sigma\), computed from the momentum response, is also 1.9925. This frequency is well below the lowest direct transition, 0.207 hartree, which lies at the Fermi wavevector. The sum has dropped by 0.7% from its low-frequency value.

A calculation in real time does not rely on linear response. The time-dependent mean-field equations were integrated while the velocity of A rose smoothly to \(10^{-6}\) over 300 atomic units of time and was then held for 60. The current divided by the velocity was 1.0376 at the end of the rise and after the hold. When both atoms were brought to velocity \(5\times10^{-3}\), the ratio was 2.0068 at both times, although the lattice had moved 1.05 bohr by the end of the hold. Equation (3) shows why such a distance is harmless: it contains \(\dot u\) but not \(u\). Solved self-consistently at this constant velocity, it gives 2.0067, below 2.0069 by a term of second order in the velocity, and the real-time value exceeds it by about \(10^{-4}\), the error of the time integration. The current persists because this model has no friction.

With four electrons and core charges 3 and 1, the second band is full. The potentials of the atoms are kept, and the mean field is recomputed. The charges become \(+0.5036\) and \(-0.5036\). The polarizability is \(\alpha_c=171.4\), so (8) predicts at \(\omega=0.005\) hartree

\[
-(0.005)^2(171.4)=-4.29\times10^{-3}.
\]

The directly summed charges agree to 0.2% of this value.

## 6. A doped semiconductor

An acoustic phonon in an ordinary metal has \(\omega=c_sq\) with sound velocity \(c_s\ll v_F\), so it does not meet the condition \(v_Fq\ll\omega\). An optical phonon driven by infrared light can. Heavily doped n-type InP is such a case, and the inputs below are rough typical values for it. The donors' positive charge is averaged over the crystal and moves with it.

Let \(n=10^{19}\) cm\(^{-3}\), band-edge mass \(m=0.08\,m_e\), and cell volume 0.05057 nm\(^3\), from a lattice constant of 0.587 nm. The cell holds \(n\Omega=5.06\times10^{-4}\) conduction electrons. A parabolic band has \(D/\pi=n/m\) in atomic units, so the sum would be

\[
\frac{5.06\times10^{-4}}{0.08}=0.0063\,e .
\]

At this density the band is not parabolic. Use \(\varepsilon(1+\varepsilon/\varepsilon_0)=k^2/2m\) with \(1/\varepsilon_0=0.6\) eV\(^{-1}\). The sum becomes 0.0051 \(e\) at 0 K. At 300 K, with the chemical potential fixed by the density at 0.186 eV, numerical integration of (7) again gives 0.0051 \(e\), equivalent to an optical mass \(m_{\rm opt}=0.099\,m_e\). With this \(\varepsilon_0\), nonparabolicity removes about a fifth of the parabolic value, while temperature changes the result by about 1%. For \(1/\varepsilon_0\) between 0.5 and 0.83 eV\(^{-1}\) the sum at 300 K runs from 0.0052 to 0.0048 \(e\).

Scattering matters more than temperature. A mobility \(\mu=1000\) cm\(^2\)/Vs gives \(\tau=\mu m_{\rm opt}/e=57\) fs. For a phonon energy of 38 meV, \(\omega\tau=3.26\), and the factor in (1) is

\[
\frac{-i\omega\tau}{1-i\omega\tau}
=\frac{\omega^2\tau^2-i\omega\tau}{1+\omega^2\tau^2}=0.914-0.280i .
\]

This assumes one relaxation time, and scatterers that move with the lattice.

The polarizable filled bands add a term of the form (8). It contains \(\varepsilon_\infty\), not the static dielectric constant, because \(\sigma\) in (5) is taken at fixed nuclei; the lattice resonance seen in a measured conductivity is not part of the sum. With \(\alpha_c=\Omega(\varepsilon_\infty-1)/4\pi\) and \(\varepsilon_\infty=10\), it equals \(-0.00048\,e\) at the phonon frequency, 9% of the Drude part. Together,

\[
\sum_\kappa Z_\kappa(\omega)\simeq0.0051(0.914-0.280i)-0.0005
\simeq(0.0042-0.0014i)\,e .
\]

The interband term does not depend on carrier density in this estimate, whereas the Drude term falls with it. At \(10^{18}\) cm\(^{-3}\) the parabolic Drude value is 0.0006 \(e\), comparable with the interband term. The low-frequency limit (6) then no longer describes the sum at the phonon frequency. The condition for neglecting the interband term is

\[
\omega^2(\varepsilon_\infty-1)\ll4D .
\]

It follows from comparing \(\omega^2\Omega(\varepsilon_\infty-1)/4\pi\) with \(\Omega D/\pi\).

Two other limits are safe here. The Fermi velocity is \(7.9\times10^5\) m/s, so \(v_Fq=\omega\) at a wavelength of about 85 nm. Light at the phonon energy has a vacuum wavelength of 33 µm, nearly 400 times longer. Inside the crystal the field varies over a shorter distance. The carriers have a bare plasma energy of 0.37 eV, so without damping and the lattice's own resonance the dielectric function is about \(10-(0.37/0.038)^2\simeq-85\). This shortens the scale by \(\sqrt{85}\simeq9\) and still leaves a factor of about 40. On the phonon resonance itself the lattice raises \(|\varepsilon|\) to several hundred: for a lattice contribution of about 2.9 to the static dielectric constant and a linewidth between 1 and 3.5 cm\(^{-1}\), the factor falls to between about 13 and 22. If the next conduction valley lies 0.6 eV above the band edge with a density-of-states mass of \(0.6\,m_e\), it holds about \(10^{-7}\) of the electrons.

The Born charges of undoped InP are roughly \(\pm2.5\,e\), so the doped sum is about 0.2% of either. Forcing it to zero would hardly alter the charge of the optical mode. In the metal of Section 5 the sum exceeds each separate charge, and for \(M_B=3M_A\) the same step removes most of the mode's charge. For the doped example at \(10^{19}\) cm\(^{-3}\), two assumptions behind (6) fail visibly. Dissipation at the chosen mobility lowers the real part of the Drude contribution by 9% and adds an out-of-phase part equal to 28% of the undamped value, while the magnitude falls by only 4%. The interband term takes a further 9% of the undamped value from the real part. A lower mobility, at fixed density and phonon frequency, lowers the magnitude and the real part of the Drude contribution further, while the out-of-phase part grows until \(\omega\tau=1\), where it reaches half the undamped value, and only then falls.
